# Charge gap of a half-filled Hubbard dimer from exact energies

Some transition-metal oxides switch between a conducting and an insulating state, and in some of these the metal ions of the insulator stand in pairs. The smallest model of such a pair has two sites, electrons that hop between them, and a repulsion between electrons on the same site. It can be solved by hand for every electron number.

## Problem

Two equivalent sites carry one orbital each. The operator $c^\dagger_{is}$ creates an electron with spin $s=\uparrow,\downarrow$ on site $i=1,2$, and $n_{is}=c^\dagger_{is}c_{is}$ counts it. The Hamiltonian is

$$H=-tK+U\sum_i n_{i\uparrow}n_{i\downarrow},\qquad K=\sum_s\left(c^\dagger_{1s}c_{2s}+c^\dagger_{2s}c_{1s}\right),$$

with hopping $t>0$ and on-site repulsion $U\ge 0$. The energy of an electron alone on a site is set to zero. Let $E(N)$ be the lowest energy with $N$ electrons. Half filling means one electron per site, $N=2$. The charge gap is defined as

$$\Delta_c=E(3)+E(1)-2E(2).$$

1. Explain what $\Delta_c$ measures, and show that a common site energy does not change it.
2. Find $E(1)$, $E(2)$ and $E(3)$.
3. Derive $\Delta_c$ for any $U$, and show that it is about $3.66\,t$ at $U=4t$.
4. Examine $U=0$ and $U\gg t$. How much of the gap at $U=4t$ is due to repulsion?
5. Compare $\Delta_c$ with the lowest spin excitation of the dimer and with the energy it absorbs from an electric field along its axis.
6. Evaluate the results for $t=0.5$ eV and $U=2$ eV, and judge what the model leaves out.

## Hints

**Hint 1.** Take two neutral dimers far apart and carry one electron from one to the other.

**Hint 2.** The product $c^\dagger_b c_a$ replaces $c^\dagger_a$ by $c^\dagger_b$ in a string of creation operators, at the same place and without a sign. Signs enter when the new string is put back into standard order.

**Hint 3.** With two electrons there are six states. Sort them by total spin and by their behaviour when the sites are exchanged. Only a two-by-two matrix remains.

**Hint 4.** With three electrons one place is empty. Follow the empty place.

**Hint 5.** For the field, let $n_1-n_2$ act on the ground state, where $n_i=n_{i\uparrow}+n_{i\downarrow}$.

## Solution

### 1. Meaning of the gap

Two distant neutral dimers have energy $2E(2)$. After one electron has moved across, one dimer holds one electron and the other holds three, with energy $E(1)+E(3)$. The difference is $\Delta_c$, the least energy needed to make a separated pair of charges.

It can also be written as

$$\Delta_c=[E(3)-E(2)]-[E(2)-E(1)],$$

the energy of adding an electron minus the energy at which one was bound. If each electron gains a site energy $\varepsilon$, then $E(N)$ shifts by $N\varepsilon$, and the gap shifts by $(3+1-2\cdot2)\varepsilon=0$.

### 2. The three energies

**One electron.** There is nothing to repel it. In the basis $c^\dagger_{1s}|0\rangle,\ c^\dagger_{2s}|0\rangle$ the matrix is

$$\begin{pmatrix}0&-t\\-t&0\end{pmatrix},$$

with eigenvalues $\mp t$. The lower one belongs to the even, bonding combination, so

$$E(1)=-t.$$

**Two electrons.** If both spins point up, the state is $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$. Neither electron can hop, because the other site already holds an up electron, and no site is doubly occupied. The energy is 0. Since $H$ does not depend on the spin direction, all three triplet states have energy 0.

Four states have one electron of each spin:

$$A=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad B=c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,$$
$$D_1=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad D_2=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle.$$

The replacement rule follows from $[c^\dagger_bc_a,c^\dagger_m]=\delta_{am}c^\dagger_b$. Commuting $c^\dagger_bc_a$ to the right through the string yields one term for each replaced operator, and at the end $c_a|0\rangle=0$.

Apply $K$ to $D_1$. Moving the down electron gives $c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle=A$. Moving the up electron gives $c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle=-B$, with a minus sign from exchanging the operators. The same two steps for $D_2$ give $A$ and $-B$ again. Hence

$$KD_1=KD_2=A-B.$$

In the other direction,

$$KA=D_1+D_2,\qquad KB=-(D_1+D_2),$$

where the sign in the second result comes from $c^\dagger_{i\downarrow}c^\dagger_{i\uparrow}=-c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}$.

Now form the normalized combinations

$$S=\frac{A-B}{\sqrt2},\quad I=\frac{D_1+D_2}{\sqrt2},\quad O=\frac{D_1-D_2}{\sqrt2}.$$

The remaining combination $(A+B)/\sqrt2$ has $K(A+B)=0$; it is the third triplet state, already counted. Likewise $KO=0$, so the odd ionic state $O$ has energy $U$. For the other two,

$$KS=\frac{2(D_1+D_2)}{\sqrt2}=2I,\qquad KI=\frac{2(A-B)}{\sqrt2}=2S.$$

The covalent singlet $S$ has no double occupation and the even ionic state $I$ has one, so their matrix is

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}.$$

The coupling has size $2t$ because four hopping contributions, each of size $t/2$ after normalization, add in phase. The eigenvalues obey $-E(U-E)-4t^2=0$, that is

$$E^2-UE-4t^2=0,\qquad E=\frac{U\pm\sqrt{U^2+16t^2}}{2}.$$

The root exceeds $U$, so the lower solution is negative. It lies below the triplets at 0 and below $O$ at $U$. Therefore

$$E(2)=\frac{U-\sqrt{U^2+16t^2}}{2}.$$

**Three electrons.** Let two spins be up and one down; the opposite choice has the same energies. The states are

$$P=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}c^\dagger_{2\uparrow}|0\rangle,\qquad Q=c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle.$$

Each has one doubly occupied site and energy $U$ before hopping. The up electrons are blocked, since both up places are filled. Moving the down electron in $P$ gives

$$c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}c^\dagger_{2\uparrow}|0\rangle=-Q.$$

Thus $KP=-Q$, and $-tK$ couples $P$ and $Q$ by $+t$:

$$\begin{pmatrix}U&t\\t&U\end{pmatrix},\qquad E=U\pm t,\qquad E(3)=U-t.$$

The sign of the coupling decides which combination is lower, but not the lowest energy. The missing electron gains as much by hopping as a single electron does.

### 3. The gap

Insert the three energies:

$$\Delta_c=(U-t)+(-t)-\left(U-\sqrt{U^2+16t^2}\right).$$

The two terms in $U$ cancel, which leaves

$$\boxed{\Delta_c=\sqrt{U^2+16t^2}-2t}$$

At $U=4t$ the root is $\sqrt{32}\,t=4\sqrt2\,t$, so

$$\Delta_c=(4\sqrt2-2)\,t\approx3.66\,t.$$

The cancelled $U$ has not lost its effect: it remains under the root, through the energy of the neutral ground state.

### 4. Limits and the share of repulsion

At $U=0$ the formula gives $\Delta_c=4t-2t=2t$. This is the distance between the bonding level at $-t$, filled by two electrons, and the antibonding level at $+t$, which must take the third. A gap in this small system is therefore not by itself a sign of repulsion. At $U=4t$ and the same $t$, repulsion adds $3.66t-2t=1.66t$, a little less than half of the total.

For $U\gg t$, expand the root:

$$\sqrt{U^2+16t^2}=U\sqrt{1+\frac{16t^2}{U^2}}\approx U+\frac{8t^2}{U},$$

so that

$$\Delta_c\approx U-2t+\frac{8t^2}{U}.$$

The first term is the cost of one double occupation. The second is the hopping energy gained by the two charged dimers, $t$ each. The third is the loss of the singlet binding of two neutral dimers, $4t^2/U$ each.

The ground state shows how far $U=4t$ is from this limit. Write it as $aS+bI$ with $a^2+b^2=1$. Its probability of double occupation is $b^2$. When $U$ changes slightly, the change of the state does not alter the energy to first order, because the state is a normalized eigenstate. Only the explicit $U$ in $H$ counts, and

$$b^2=\frac{dE(2)}{dU}=\frac12\left(1-\frac{U}{\sqrt{U^2+16t^2}}\right).$$

This is $1/2$ at $U=0$, where the electrons move independently, and tends to zero for large $U$. At $U=4t$ it is $\frac12(1-1/\sqrt2)\approx0.146$. The electrons avoid each other strongly, but not completely.

### 5. Three different excitation energies

The lowest spin excitation leads from the singlet ground state to the triplets at energy 0. It costs

$$\Delta_s=-E(2)=\frac{\sqrt{U^2+16t^2}-U}{2},$$

which is $0.83\,t$ at $U=4t$ and falls as $4t^2/U$ for large $U$. When repulsion is strong, spins can thus be excited at energies well below the charge gap. At $U=0$ both energies equal $2t$.

An electric field along the axis couples to $n_1-n_2$. In $S$ each site has one electron, so $(n_1-n_2)S=0$. In $D_1$ and $D_2$ the difference is $+2$ and $-2$, so $(n_1-n_2)I=2O$. The field leads from the ground state to $O$ alone, and the absorbed energy is

$$\Delta_d=U-E(2)=\frac{U+\sqrt{U^2+16t^2}}{2}.$$

At $U=4t$ this is $4.83\,t$, more than the charge gap. The difference is

$$\Delta_d-\Delta_c=2t+E(2).$$

In $O$ the extra electron and the hole share one dimer and gain no hopping energy. On separate dimers they gain $2t$ together, but a second neutral dimer has then lost its binding $-E(2)$. Since $\sqrt{U^2+16t^2}\le U+4t$, this binding is at most $2t$, so $\Delta_d\ge\Delta_c$, with equality at $U=0$. This order belongs to the present model, in which charges on different sites do not attract or repel.

### 6. Numbers

The values $t=0.5$ eV and $U=2$ eV are round numbers chosen for illustration, not fitted to a material. They give $U/t=4$ and

$$E(1)=-0.500\ \text{eV},\quad E(2)=\frac{2-\sqrt8}{2}\ \text{eV}=-0.414\ \text{eV},$$
$$E(3)=2-0.5=1.500\ \text{eV}.$$

The gap is

$$\Delta_c=1.500-0.500+2(0.414)=1.83\ \text{eV}.$$

The spin excitation costs 0.41 eV and the dipole excitation 2.41 eV. The removal cost $E(1)-E(2)$ comes out as $-0.086$ eV. This does not mean that the dimer sheds an electron: the site energy was set to zero, and a binding site energy $\varepsilon<0$ raises the removal cost by $|\varepsilon|$ while leaving the gap alone.

**Temperature.** Let the dimer exchange electrons with a reservoir whose chemical potential is $\mu=U/2$, midway between the removal and addition energies. Relative to the neutral ground state, a charged dimer then costs

$$E(1)-E(2)+\mu=E(3)-E(2)-\mu=\Delta_c/2.$$

There are two spin states for one electron and two for three electrons. Other states are negligible here, so the charged fraction is about $4e^{-\Delta_c/2k_BT}$. At 350 K, $k_BT=0.0302$ eV and the fraction is $3\times10^{-13}$. The triplet fraction, about $3e^{-\Delta_s/k_BT}$, is $3\times10^{-6}$. With fixed $t$ and $U$, heat hardly disturbs this dimer.

**Links between dimers.** Join three dimers end to end into a ring of six sites, and let electrons hop across each joint between neighbouring dimers with amplitude 0.1 eV. Numerical diagonalization of the full many-electron Hamiltonian for five, six and seven electrons gives a gap of 1.72 eV, which is 0.10 eV lower. A likely reason is that an added charge can now spread over several dimers; the calculation does not isolate this cause. A three-dimer ring is still far from a crystal.

**A second orbital.** Real 3d ions have several orbitals close in energy. Give each site a second one, 0.3 eV above the first and without hopping. Electrons in different orbitals of a site repel by $U-2J$, reduced by a further $J$ for parallel spins, with Hund exchange $J=0.3$ eV. The accompanying spin-exchange and pair-transfer terms also have strength $J$. Numerical diagonalization of this enlarged dimer gives $\Delta_c=1.30$ eV, a drop of 0.53 eV.

A trial state explains most of the drop. Leave the two-electron ground state as it is and put the third electron into the second orbital of site 1. On average that site holds one other electron, half of it with parallel spin. The addition cost is

$$0.3+(2-0.6)-\tfrac12(0.3)=1.55\ \text{eV},$$

against $E(3)-E(2)=1.91$ eV in the one-orbital dimer. The spin-exchange and pair-transfer terms have zero average in this state. By the variational principle the true $E(3)$ can only be lower than the trial energy. The full calculation also lets the other electrons adjust to the added one.

**Beside a real switch.** Vanadium dioxide is an oxide of this kind that switches somewhat above room temperature, and its insulating gap is roughly 0.6 eV. The one-orbital value of 1.83 eV is about three times as large. Since $t$ and $U$ were not fitted to this oxide, the comparison does not test the model. With the values assumed above, the second orbital lowers the gap more than the links between dimers do, but this order depends on the link strength, the orbital splitting and $J$. Lattice relaxation, further orbitals and long-range screening are still missing, and the separate shifts need not add. The dimer also has no switching transition: $\Delta_c$ is a smooth function of $U$ and $t$. In a device, heat or current can change the crystal structure and the number of mobile carriers, and with them the parameters that were held fixed here.

## Variation 1: repulsion between the sites

**Question.** Add $Vn_1n_2$ with $V\ge0$. How does the gap change?

**Solution.** One electron feels no change, so $E(1)=-t$. With two electrons, $S$ and the triplets have one electron on each site and rise to $V$, while $I$ and $O$ stay at $U$. The singlet matrix has diagonal elements $V$ and $U$ and the old coupling $-2t$. Its lower eigenvalue is

$$E(2)=\frac{U+V-\sqrt{(U-V)^2+16t^2}}{2},$$

which lies below both $V$ and $U$, and hence below the triplets and $O$. With three electrons, $n_1n_2=2$ in both states, so $E(3)=U+2V-t$. Combining these,

$$\Delta_c=V-2t+\sqrt{(U-V)^2+16t^2}.$$

For $U-V\gg t$ the root is close to $U-V$, and $V$ cancels to leading order. The three-electron dimer pays $2V$, but two neutral dimers had already paid $V$ each. At moderate $U$ the cancellation is incomplete, because the neutral ground state avoids part of $V$ through its ionic component.

For a site distance $d=0.3$ nm and an assumed relative permittivity of 10, the screened Coulomb law gives

$$V=\frac{e^2}{4\pi\varepsilon_0\cdot10\,d}=0.48\ \text{eV}.$$

The gap becomes $0.48-1.00+\sqrt{1.52^2+4}=1.99$ eV, an increase of 0.16 eV at fixed $t$ and $U$. Using a bulk permittivity at such a short distance is a rough estimate.

## Variation 2: a field along the dimer

**Question.** A field raises site 1 by $\delta/2$ and lowers site 2 by $\delta/2$. Find the change of the gap to second order in $\delta$, with $V=0$.

**Solution.** The one-electron matrix now has diagonal elements $\pm\delta/2$, so

$$E(1)=-\sqrt{t^2+\delta^2/4}\approx-t-\frac{\delta^2}{8t}.$$

With three electrons, the state $P$ has site energy $2(\delta/2)-\delta/2=\delta/2$, and $Q$ has $-\delta/2$. The same root appears, and $E(3)$ also falls by $\delta^2/8t$.

With two electrons the perturbation is $(\delta/2)(n_1-n_2)$. From part 5 it turns $I$ into $\delta\,O$ and gives zero on $S$. The matrix element from the ground state to $O$ is $b\delta$, and the energy denominator is $\Delta_d$. Second-order perturbation theory lowers $E(2)$ by $b^2\delta^2/\Delta_d$. Since the gap contains $-2E(2)$,

$$\delta\Delta_c\approx-\frac{\delta^2}{4t}+\frac{2b^2\delta^2}{\Delta_d}.$$

The charged dimers respond more strongly than the neutral ones for these parameters, so the gap shrinks. A field of 1 MV/cm is 0.1 V/nm and gives $\delta=0.03$ eV over 0.3 nm. Then

$$\delta\Delta_c\approx-4.5\times10^{-4}+1.1\times10^{-4}=-3.4\times10^{-4}\ \text{eV}.$$

This is negligible beside 1.83 eV. For the potential drop across one dimer to equal the gap, the field would have to be about 61 MV/cm. That is a scale for comparison, not a predicted switching field. In an extended film the potential drop builds up over many dimers, so tunnelling between distant places can begin at lower fields; the isolated dimer cannot describe it.
